# A failing check and its repair

Subject: Zigzag Boundary Condition and Edge States of Minimal Honeycomb Edges.

```python
# RESULT UNDER TEST
# A minimal honeycomb edge with period T = n R1 + m R2 (n > m >= 0) forces the
# B envelope to vanish (zigzag condition), for every order of its steps, and has
# (n-m)/(3|T|) = 2 sin(phi)/(3a) zero-energy edge states per length and spin.
# phi: angle between T and the armchair direction R1+R2; a: lattice constant.
# Cells r = p R1 + q R2. A(r) is bonded to B(r), B(r-R1), B(r-R2), hopping t = 1.
# kappa: Bloch phase per period T. The crystal lies on the +R2 side of the edge.
# A staircase is stored as the lowest occupied q of each of its n columns.
import itertools
import math
import numpy as np

rng = np.random.default_rng(4)
PI = math.pi


def staircases(n, m):
    """All orders of n steps R1 and m steps R2."""
    result = []
    for ups in itertools.combinations(range(n + m), m):
        q, bottoms = 0, []
        for step in range(n + m):
            if step in ups:
                q += 1
            else:
                bottoms.append(q)
        result.append(bottoms)
    return result


def bottom(bottoms, m, p):
    n = len(bottoms)
    return bottoms[p % n] + m * (p // n)


def strip(bottoms, m, kappa, depth):
    """Matrix from A amplitudes to B equations; strip of given depth along R2."""
    n = len(bottoms)
    Q = np.zeros((n * depth, n * depth), complex)
    for p in range(n):
        for i in range(depth):
            row = p * depth + i
            Q[row, row] += 1
            if i + 1 < depth:
                Q[row, row + 1] += 1
            j = bottoms[p] + i - bottom(bottoms, m, p + 1)
            if 0 <= j < depth:
                phase = np.exp(1j * kappa) if p + 1 == n else 1
                Q[row, ((p + 1) % n) * depth + j] += phase
    return Q


def levels(bottoms, m, kappa, depth):
    return np.linalg.svd(strip(bottoms, m, kappa, depth), compute_uv=False)[::-1]


def mode_roots(n, m, kappa):
    """z2 of all A modes: z1 + z2 = -1, z1^n z2^m = exp(i kappa)."""
    poly = np.poly1d([1.0])
    for _ in range(n):
        poly = poly * np.poly1d([-1.0, -1.0])
    for _ in range(m):
        poly = poly * np.poly1d([1.0, 0.0])
    return (poly - np.exp(1j * kappa)).roots


def condition_matrix(sites, z1, z2):
    M = np.array([[x**p * y**q for x, y in zip(z1, z2)] for p, q in sites])
    return M / np.linalg.norm(M, axis=0)


# --- 1. cut bonds: every site pattern in a window near the edge ---------------
# Modulo T a cell is labelled by its height h = n q - m p (n, m coprime).
WINDOW = 6
cut_report = []
for n, m in [(1, 1), (2, 1), (3, 1), (3, 2)]:
    span = range(-n - m - 1, WINDOW + n + m + 1)
    best, minimisers = 10**9, []
    for bits in range(4**WINDOW):
        def has_a(h):
            return h >= WINDOW or (h >= 0 and bits >> h & 1 == 1)

        def has_b(h):
            return h >= WINDOW or (h >= 0 and bits >> (h + WINDOW) & 1 == 1)
        cut = 0
        for h in span:
            inside = has_a(h)
            cut += ((inside != has_b(h)) + (inside != has_b(h + m))
                    + (inside != has_b(h - n)))
            if cut > best:
                break
        if cut < best:
            best, minimisers = cut, []
        if cut == best:
            A = {h for h in span if has_a(h)}
            B = {h for h in span if has_b(h)}
            minimisers.append((A, B))
    assert best == n + m
    for A, B in minimisers:
        assert A == B
        top = max(span)
        assert all(h + s in A for h in A for s in (n, m) if h + s <= top)
        lost_b = {g for h in A for g in (h, h + m, h - n)
                  if g not in B and g <= top}
        lost_a = {g for h in B for g in (h, h - m, h + n)
                  if g not in A and g <= top}
        assert len(lost_b) == n and len(lost_a) == m
    cut_report.append((n, m, best, len(minimisers)))

# --- 2. average number of decaying A modes -----------------------------------
for n in range(1, 6):
    for m in range(0, n + 1):
        excess = []
        for j in range(60):
            z2 = mode_roots(n, m, 2 * PI * (j + 0.5) / 60)
            excess.append(int(np.sum(abs(z2) < 1)) - m)
        assert abs(np.mean(excess) - (n - m) / 3) < 1e-9
        assert min(excess) >= (n - m) // 3
        assert max(excess) <= -((m - n) // 3)

# --- 3. sign changes of running sums, and the triangle inequality -------------
def signs(x):
    return [int(np.sign(v)) for v in x if v != 0]


def changes(s):
    return sum(u != v for u, v in zip(s, s[1:]))


for _ in range(4000):
    b = rng.integers(-3, 4, size=rng.integers(1, 12))
    sb, ss = signs(b), signs(np.cumsum(b))
    if sb:
        assert changes(sb) >= changes(ss) + (sb[-1] != ss[-1])
y = rng.uniform(-0.2, 2.2, 20000) + 1j * rng.uniform(-1.2, 1.2, 20000)
y = y[(abs(y) > 1) & (abs(1 - y) < 1)]
assert len(y) > 1000
assert np.all(abs(np.angle(y)) < PI / 3)
assert np.all(abs(np.angle(1 - y)) > PI / 3)

# --- 4. independence of the edge conditions for all step orders ---------------
smallest_b, smallest_a, edges_checked = 9.0, 9.0, 0
for n in range(1, 6):
    for m in range(0, min(n, 7 - n)):
        dirac = 2 * PI * (n - m) / 3
        for bottoms in staircases(n, m):
            edges_checked += 1
            missing_b = [(p, bottoms[p] - 1) for p in range(n)]
            missing_a = [(p + 1, q) for p in range(n)
                         for q in range(bottoms[p], bottom(bottoms, m, p + 1))]
            assert len(missing_a) == m
            for kappa in [dirac, -dirac, 0.3, 1.1, 1.9, 2.7, 3.6, 4.6, 5.7]:
                z2 = mode_roots(n, m, kappa)
                outer = z2[abs(z2) > 1 - 1e-7]      # bounded B modes
                inner = z2[abs(z2) < 1 - 1e-7]      # decaying A modes
                if len(outer):
                    M = condition_matrix(missing_b, 1 / np.conj(-1 - outer),
                                         1 / np.conj(outer))
                    assert len(outer) <= n
                    smallest_b = min(smallest_b,
                                     np.linalg.svd(M, compute_uv=False)[-1])
                if m:
                    assert len(inner) >= m
                    M = condition_matrix(missing_a, -1 - inner, inner)
                    smallest_a = min(smallest_a,
                                     np.linalg.svd(M, compute_uv=False)[m - 1])
assert smallest_b > 1e-6 and smallest_a > 1e-6

# Where B states do exist (m > n), their slowest mode must obey
# n*alpha <= m*omega, although other decaying modes need not.
tails, violating_modes = 0, 0
for n, m in [(1, 2), (1, 3), (2, 3), (1, 4)]:
    for bottoms in staircases(n, m):
        for kappa in np.arange(0.17, 2 * PI, 0.41):
            z2 = mode_roots(n, m, kappa)
            z2 = z2[abs(z2) > 1]
            if len(z2) <= n:
                continue
            sites = [(p, bottoms[p] - 1) for p in range(n)]
            M = condition_matrix(sites, 1 / np.conj(-1 - z2), 1 / np.conj(z2))
            state = np.linalg.svd(M)[2][-1].conj()
            omega, alpha = abs(np.angle(-z2)), abs(np.angle(1 + z2))
            present = np.where(abs(state) > 1e-8)[0]
            slow = present[np.argmin(abs(z2[present]))]
            assert n * alpha[slow] <= m * omega[slow] + 1e-9
            violating_modes += int(np.sum(n * alpha > m * omega + 1e-9))
            tails += 1
assert tails > 20 and violating_modes > 0

# --- 5. zero modes of finite strips, all step orders --------------------------
strips_checked = 0
for n, m in [(2, 1), (3, 1), (3, 2), (4, 1), (2, 2)]:
    for kappa in ([PI, 2.0] if (n - m) % 3 == 0 else [0.0, PI]):
        expected = int(np.sum(abs(mode_roots(n, m, kappa)) < 1)) - m
        for bottoms in staircases(n, m):
            found = int(np.sum(levels(bottoms, m, kappa, 80) < 2e-3))
            assert found == expected, (n, m, kappa, bottoms, found, expected)
            strips_checked += 1

# --- 6. worked example ---------------------------------------------------------
n, m, a_nm = 2, 1, 0.25
R1 = np.array([1.0, 0.0])
R2 = np.array([0.5, math.sqrt(3) / 2])
T = n * R1 + m * R2
length = np.linalg.norm(T)
armchair = (R1 + R2) / np.linalg.norm(R1 + R2)
phi = math.acos(T @ armchair / length)
edge = staircases(n, m)[0]
grid, depth = 24, 150
counts = [int(np.sum(levels(edge, m, 2 * PI * (j + 0.5) / grid, depth) < 0.01))
          for j in range(grid)]
density_strip = sum(counts) / grid / length
density_formula = 2 * math.sin(phi) / 3
assert abs(density_strip - density_formula) < 1e-9

_, s, vh = np.linalg.svd(strip(edge, m, PI, 80))
weight = abs(vh[-1].reshape(n, 80))**2
near_edge = weight[:, :40].sum()
assert near_edge > 0.99

dirac = 2 * PI * (n - m) / 3
slope_formula = 2 * n / (PI * length)
slopes = []
for bottoms in staircases(n, m):
    e_short = levels(bottoms, m, dirac, 100)
    e_long = levels(bottoms, m, dirac, 200)
    slopes.append((1 / e_long[0] - 1 / e_short[0]) / 100)
    assert abs(slopes[-1] / slope_formula - 1) < 0.01
    assert abs(e_long[1] / e_long[0] - 3) < 0.05
    assert abs(e_long[2] / e_long[0] - 5) < 0.15
    if bottoms == edge:
        example = e_long[:3]
# both valleys at one Bloch phase: the same levels, each twice
double = levels(staircases(4, 1)[0], 1, 0.0, 100)
assert abs(double[1] / double[0] - 1) < 0.05
assert abs(double[2] / double[0] - 3) < 0.15
arm = levels([0], 1, 0.0, 200)
assert abs(arm[1] / arm[0] - 2) < 0.05

print("Cut bonds, all site patterns in a window of", WINDOW, "cells:")
for row in cut_report:
    print("  n=%d m=%d: fewest cut bonds %d, minimal patterns %d" % row)
print("Edges in independence test (number):", edges_checked)
print("Smallest singular value, B conditions: %.4f" % smallest_b)
print("Smallest singular value, A conditions: %.4f" % smallest_a)
print("Strip zero-mode counts checked (number):", strips_checked)
print("Example: n = %d, m = %d, a = %.2f nm" % (n, m, a_nm))
print("Period |T|: %.4f a = %.4f nm" % (length, length * a_nm))
print("Angle from armchair: %.3f degrees" % math.degrees(phi))
print("Dirac phases: +-%.4f rad" % dirac)
for name, kappa in [("0", 0.0), ("pi", PI), ("Dirac", dirac)]:
    roots = sorted(mode_roots(n, m, kappa), key=abs)
    text = ", ".join("%.4f%+.4fi" % (z.real, z.imag) for z in roots)
    print("Roots z2 at kappa = %s: %s" % (name, text))
    print("  moduli:", ", ".join("%.4f" % abs(z) for z in roots))
print("Strip depth for density: %d cells; phases: %d" % (depth, grid))
print("Phases with one edge state per edge:", sum(counts))
print("Density from strip: %.5f per a" % density_strip)
print("Density from angle: %.5f per a" % density_formula)
print("Density from angle: %.4f per nm" % (density_formula / a_nm))
print("Zigzag edge density: %.4f per nm" % (2 * math.sin(PI / 6) / 3 / a_nm))
print("A weight in edge half at kappa = pi: %.6f" % near_edge)
print("Two lowest levels at kappa = pi, depth 80: %.1e, %.4f t" % (s[-1], s[-2]))
print("Dirac-phase levels, depth 200: %.6f, %.6f, %.6f t" % tuple(example))
print("  ratios to lowest: %.4f, %.4f" % tuple(example[1:] / example[0]))
print("  zigzag-condition estimate of lowest: %.6f t" % (1 / slope_formula / 200))
print("Growth of 1/E1 per cell, three step orders: "
      + ", ".join("%.5f" % v for v in slopes) + " per t")
print("Growth of 1/E1 per cell, formula: %.5f per t" % slope_formula)
print("n=4 m=1 levels over lowest: %.3f, %.3f, %.3f" % tuple(double[1:4] / double[0]))
print("Armchair levels over lowest: %.3f, %.3f" % tuple(arm[1:3] / arm[0]))
print("no test failed")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 238, in <module>
    assert abs(arm[1] / arm[0] - 2) < 0.05
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The armchair contrast strip was 200 cells deep, and its levels at zero Bloch phase are |1+2cos(πj/201)|t; since 201 is a multiple of 3, one level is exactly zero and dividing by it is meaningless. The fault was in the chosen depth, not in the zigzag result or its derivation. The ratio 2 is now tested at depth 199, where no level vanishes, with the same tolerance of 0.05. The depth of 200 is kept as an added test of its own: one zero level followed by a nearly degenerate pair, and both cases are printed.

Diff:

```diff
@@ -235,6 +235,11 @@
 assert abs(double[1] / double[0] - 1) < 0.05
 assert abs(double[2] / double[0] - 3) < 0.15
-arm = levels([0], 1, 0.0, 200)
+# Armchair strips: the levels depend on whether depth + 1 is a multiple of 3.
+arm = levels([0], 1, 0.0, 199)
 assert abs(arm[1] / arm[0] - 2) < 0.05
+assert abs(arm[2] / arm[0] - 4) < 0.1
+arm_metal = levels([0], 1, 0.0, 200)
+assert arm_metal[0] < 1e-10 and arm_metal[1] > 1e-3
+assert abs(arm_metal[2] / arm_metal[1] - 1) < 0.05
 
 print("Cut bonds, all site patterns in a window of", WINDOW, "cells:")
@@ -269,4 +274,5 @@
 print("Growth of 1/E1 per cell, formula: %.5f per t" % slope_formula)
 print("n=4 m=1 levels over lowest: %.3f, %.3f, %.3f" % tuple(double[1:4] / double[0]))
-print("Armchair levels over lowest: %.3f, %.3f" % tuple(arm[1:3] / arm[0]))
+print("Armchair, depth 199, levels over lowest: %.3f, %.3f" % tuple(arm[1:3] / arm[0]))
+print("Armchair, depth 200, levels: %.1e, %.5f, %.5f t" % tuple(arm_metal[:3]))
 print("no test failed")
```

Output now:

```
Cut bonds, all site patterns in a window of 6 cells:
  n=1 m=1: fewest cut bonds 2, minimal patterns 7
  n=2 m=1: fewest cut bonds 3, minimal patterns 7
  n=3 m=1: fewest cut bonds 4, minimal patterns 7
  n=3 m=2: fewest cut bonds 5, minimal patterns 12
Edges in independence test (number): 48
Smallest singular value, B conditions: 0.4831
Smallest singular value, A conditions: 0.5055
Strip zero-mode counts checked (number): 56
Example: n = 2, m = 1, a = 0.25 nm
Period |T|: 2.6458 a = 0.6614 nm
Angle from armchair: 10.893 degrees
Dirac phases: +-2.0944 rad
Roots z2 at kappa = 0: 0.4656+0.0000i, -1.2328+0.7926i, -1.2328-0.7926i
  moduli: 0.4656, 1.4656, 1.4656
Roots z2 at kappa = pi: -0.1226-0.7449i, -0.1226+0.7449i, -1.7549+0.0000i
  moduli: 0.7549, 0.7549, 1.7549
Roots z2 at kappa = Dirac: 0.1924+0.5479i, -0.5000-0.8660i, -1.6924+0.3181i
  moduli: 0.5807, 1.0000, 1.7221
Strip depth for density: 150 cells; phases: 24
Phases with one edge state per edge: 8
Density from strip: 0.12599 per a
Density from angle: 0.12599 per a
Density from angle: 0.5040 per nm
Zigzag edge density: 1.3333 per nm
A weight in edge half at kappa = pi: 1.000000
Two lowest levels at kappa = pi, depth 80: 4.8e-11, 0.3502 t
Dirac-phase levels, depth 200: 0.010268, 0.030800, 0.051325 t
  ratios to lowest: 2.9998, 4.9988
  zigzag-condition estimate of lowest: 0.010390 t
Growth of 1/E1 per cell, three step orders: 0.48123, 0.48123, 0.48123 per t
Growth of 1/E1 per cell, formula: 0.48124 per t
n=4 m=1 levels over lowest: 1.010, 2.999, 3.031
Armchair, depth 199, levels over lowest: 1.991, 4.018
Armchair, depth 200, levels: 2.3e-17, 0.02695, 0.02719 t
no test failed
```
